# Why an infinite gate makes the unscreened potential variance of independent remote donors finite: verification in Python

```python
# Result under test: the unscreened potential variance in a channel, caused by an
# infinite plane of independent (Poisson) remote donors, is
#   no gate, donors inside radius R:  (A/2) ln(1 + R^2/d^2)   -> diverges with R
#   infinite metal gate at fixed potential:  A ln( max(h,z0)^2 / |h^2 - z0^2| )  -> finite
# A = N e^4/(8 pi eps^2); N donor density; d donor-channel distance;
# h, z0 depths of channel and donors below the gate; eps = eps0*eps_r.
# "No gate" means that this dielectric fills all space, with no surface to air.
# Internal units: eV and nm. Potential energies are given by their magnitude.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import solve_banded

# ---- inputs (rough values for a GaAs/AlGaAs modulation-doped structure)
N = 1.0e12 * 1e-14            # donors per nm^2
n_channel = 3.0e11 * 1e-14    # channel electrons per nm^2
h, d = 90.0, 30.0
z0 = h - d
eps_r, eps_barrier = 12.9, 12.0
mass = 0.067
mean_width = 10.0             # mean electron distance from the heterointerface
interface = h - mean_width
T_freeze = 100.0              # K, donor charges stop rearranging
breakdown = 0.4               # MV/cm, rough

e2 = sc.e / sc.epsilon_0 * 1e9                     # e^2/eps0 in eV nm
C = e2 / (4 * np.pi * eps_r)                       # e^2/(4 pi eps) in eV nm
A = N * e2**2 / (8 * np.pi * eps_r**2)             # eV^2
kB = sc.k / sc.e
D0 = mass * sc.m_e * sc.e / (np.pi * sc.hbar**2) * 1e-18   # 1/(eV nm^2)


def close(x, y, tol):
    return abs(x - y) <= tol * abs(y)


def var_disc(R, dist):
    return 0.5 * A * np.log(1 + (R / dist)**2)


def var_gate(channel, donor):
    return A * np.log(max(channel, donor)**2 / abs(channel**2 - donor**2))


# ---- donor plus image charge in real space, written without cancellation
def v_image(r, channel, donor):
    near, far = abs(channel - donor), channel + donor
    a, b = np.sqrt(r * r + near**2), np.sqrt(r * r + far**2)
    return C * (far**2 - near**2) / (a * b * (a + b))


def plane_integral(power, channel, donor, r_min=0.0):
    scale = abs(channel - donor)

    def f(t):
        r = scale * np.sinh(t)
        return 2 * np.pi * r * scale * np.cosh(t) * v_image(r, channel, donor)**power
    return N * quad(f, np.arcsinh(r_min / scale), 16.0, limit=400,
                    epsabs=0, epsrel=1e-9)[0]


# ---- Fourier responses of the channel potential to one donor
def v_free(q, dist):
    return e2 * np.exp(-q * dist) / (2 * eps_r * q)


def v_gate(q, channel=h, donor=z0):
    return e2 / (2 * eps_r * q) * (np.exp(-q * abs(channel - donor))
                                   - np.exp(-q * (channel + donor)))


def dos(T):
    return D0 * (1 - np.exp(-n_channel / (D0 * kB * T)))


def v_screened(q, T):
    return v_gate(q) / (1 + e2 * dos(T) * (1 - np.exp(-2 * q * h)) / (2 * eps_r * q))


def v_free_screened(q, T):
    return v_free(q, d) / (1 + e2 * dos(T) / (2 * eps_r * q))


def v_step(q):
    x = q * interface
    return (e2 * np.sinh(q * z0) * np.exp(-q * (h - interface))
            / (q * (eps_barrier * np.cosh(x) + eps_r * np.sinh(x))))


def width_factor(q):
    return np.exp(q * mean_width) / (1 + q * mean_width / 3)**3


def structure_factor(q):
    repulsion = e2 * (1 - np.exp(-2 * q * z0)) / (2 * eps_r * q)
    return 1 / (1 + N * repulsion / (kB * T_freeze))


def var_fourier(power_spectrum):
    return N / (2 * np.pi) * quad(lambda q: q * power_spectrum(q), 0, 40 / d,
                                  limit=400, epsabs=0, epsrel=1e-9)[0]


# ---- finite-difference Poisson equation for one lateral wave number
def poisson(q, channel, donor, top=eps_r, step_at=0.0, sheet_dos=0.0):
    dz = 0.25
    count = int((max(channel, donor) + 16 / q) / dz)
    z = dz * np.arange(1, count + 1)
    left = np.where(z - dz / 2 < step_at, top, eps_r)
    right = np.where(z + dz / 2 < step_at, top, eps_r)
    i_channel, i_donor = round(channel / dz) - 1, round(donor / dz) - 1
    band = np.zeros((3, count))
    band[1] = (left + right) * (1 / dz**2 + q * q / 2)
    band[0, 1:] = -right[:-1] / dz**2
    band[2, :-1] = -right[:-1] / dz**2
    band[1, i_channel] += e2 * sheet_dos / dz
    source = np.zeros(count)
    source[i_donor] = e2 / dz
    return solve_banded((1, 1), band, source)[i_channel]


for q in (0.01, 0.04):
    remote = 16 / q
    assert close(poisson(q, remote + d, remote), v_free(q, d), 1e-3)
    assert close(poisson(q, h, z0), v_gate(q), 1e-3)
    assert close(poisson(q, z0, h), v_gate(q, z0, h), 1e-3)
    assert close(poisson(q, h, z0, eps_barrier, interface), v_step(q), 1e-3)
    for T in (4.2, 300.0):
        assert close(poisson(q, h, z0, sheet_dos=dos(T)), v_screened(q, T), 1e-3)
        assert close(poisson(q, remote + d, remote, sheet_dos=dos(T)),
                     v_free_screened(q, T), 1e-3)
    b = 3 / mean_width
    averaged = quad(lambda x: b**3 * x * x / 2 * np.exp(-b * x - q * (x - mean_width)),
                    0, 400, limit=200)[0]
    assert close(width_factor(q), averaged, 1e-6)

# ---- gated variance: closed form against real-space and Fourier integrals
for channel, donor in ((h, z0), (z0, h), (900.0, 870.0), (40.0, 10.0)):
    assert close(plane_integral(2, channel, donor), var_gate(channel, donor), 1e-6)
assert close(var_fourier(lambda q: v_gate(q)**2), var_gate(h, z0), 1e-6)
mean_gate = e2 * N * z0 / eps_r
assert close(plane_integral(1, h, z0), mean_gate, 1e-4)
tail_radius = 20 * h
tail = plane_integral(2, h, z0, tail_radius)
assert close(tail, 2 * np.pi * N * C**2 * h**2 * z0**2 / tail_radius**4, 0.03)
# a distant gate acts as a cutoff radius of half its depth
assert close(plane_integral(2, 9000.0, 9000.0 - d), A * np.log(9000.0 / (2 * d)), 0.01)

# ---- random donor ensembles
rng = np.random.default_rng(7)
R_small, R_large, samples = 150.0, 600.0, 6000
mean_count = N * np.pi * R_large**2
fixed_count = round(mean_count)
sums = np.empty((samples, 4))
for k in range(samples):
    r2 = R_large**2 * rng.random(rng.poisson(mean_count))
    v = C / np.sqrt(r2 + d * d)
    image = C / np.sqrt(r2 + (h + z0)**2)
    r2_fixed = R_large**2 * rng.random(fixed_count)
    sums[k] = (v[r2 < R_small**2].sum(), v.sum(), v.sum() - image.sum(),
               (C / np.sqrt(r2_fixed + d * d)).sum())
mc_small, mc_large, mc_gate, mc_fixed = sums.var(axis=0, ddof=1)
var_fixed = N * C**2 * (np.pi * np.log(1 + (R_large / d)**2)
                        - 4 * np.pi * (np.hypot(R_large, d) - d)**2 / R_large**2)
# statistical error of a variance from 6000 samples is about 1.8 percent
assert close(mc_small, var_disc(R_small, d), 0.08)
assert close(mc_large, var_disc(R_large, d), 0.08)
assert close(mc_gate, var_gate(h, z0), 0.08)
assert close(mc_fixed, var_fixed, 0.08)


# ---- same density, but exactly one donor at random in each square cell
def square_sums(half_side):
    cell = 1 / np.sqrt(N)
    nodes, weights = np.polynomial.legendre.leggauss(3)
    cells = round(half_side / cell)
    centres = cell * (np.arange(-cells, cells) + 0.5)
    first, second = 0.0, 0.0
    for x, wx in zip(nodes, weights):
        for y, wy in zip(nodes, weights):
            r2 = ((centres + x * cell / 2)**2)[:, None] + (centres + y * cell / 2)**2
            v = C / np.sqrt(r2 + d * d)
            first = first + wx * wy / 4 * v
            second = second + wx * wy / 4 * v * v
    return second.sum(), (second - first**2).sum()


random_500, ordered_500 = square_sums(500.0)
random_1000, ordered_1000 = square_sums(1000.0)
assert close(random_1000 - random_500, A * np.log(2), 0.01)
assert 0 < ordered_1000 - ordered_500 < 0.02 * ordered_500


# ---- variance of the potential difference between two channel points, no gate
def var_difference(rho):
    return 2 * A * np.log((2 * d + np.sqrt(4 * d * d + rho * rho)) / (4 * d))


def difference_direct(rho):
    t = np.linspace(0, 14, 3001)[:, None]
    angle = 2 * np.pi * np.arange(256) / 256
    r = d * np.sinh(t)
    base = r * r + rho * rho / 4 + d * d
    shift = r * rho * np.cos(angle)
    dv = C / np.sqrt(base - shift) - C / np.sqrt(base + shift)
    f = (dv**2).mean(axis=1) * 2 * np.pi * (r * d * np.cosh(t))[:, 0]
    return N * np.sum((f[1:] + f[:-1]) / 2) * (t[1, 0] - t[0, 0])


for rho in (30.0, 100.0):
    assert close(difference_direct(rho), var_difference(rho), 1e-3)

# ---- results


def rms(variance):
    return 1e3 * np.sqrt(variance)


def show(label, value, unit, form=".2f"):
    print(f"{label}: {value:{form}} {unit}".rstrip())


var_g = var_gate(h, z0)
show("Donor density N", N * 1e14, "cm^-2", ".2e")
show("Channel density n", n_channel * 1e14, "cm^-2", ".2e")
show("Channel depth h", h, "nm", ".0f")
show("Donor depth z0", z0, "nm", ".0f")
show("Donor-channel distance d", d, "nm", ".0f")
show("Dielectric constant", eps_r, "", ".1f")
show("Effective mass", mass, "m_e", ".3f")
show("C = e^2/(4 pi eps)", C, "eV nm", ".4f")
show("A", A * 1e6, "meV^2", ".1f")
show("sqrt(A)", rms(A), "meV")
show("Variance added per doubling of R", A * np.log(2) * 1e6, "meV^2", ".1f")
for R, name in ((1e3, "1 um"), (1e6, "1 mm"), (1e9, "1 m")):
    show(f"No gate, rms, disc radius {name}", rms(var_disc(R, d)), "meV", ".1f")
show("Gate: logarithm", var_g / A, "", ".4f")
show("Gate: variance", var_g * 1e6, "meV^2", ".1f")
show("Gate: rms", rms(var_g), "meV")
show("Gate: magnitude of mean energy", mean_gate, "eV", ".3f")
show("Ungated disc radius with same variance",
     d * np.sqrt(np.exp(2 * var_g / A) - 1), "nm", ".1f")
show("Gate: variance share from donors within r<h",
     100 * (1 - plane_integral(2, h, z0, h) / var_g), "%", ".1f")
for depth in (900.0, 9000.0, 90000.0):
    show(f"Gate at {depth:.0f} nm, same d, rms", rms(var_gate(depth, depth - d)), "meV")
show("Monte Carlo rms, no gate, R=150 nm", rms(mc_small), "meV", ".1f")
show("Formula rms, no gate, R=150 nm", rms(var_disc(R_small, d)), "meV", ".1f")
show("Monte Carlo rms, no gate, R=600 nm", rms(mc_large), "meV", ".1f")
show("Formula rms, no gate, R=600 nm", rms(var_disc(R_large, d)), "meV", ".1f")
show("Monte Carlo rms, gate, R=600 nm", rms(mc_gate), "meV", ".1f")
show("Monte Carlo rms, fixed number, R=600 nm", rms(mc_fixed), "meV", ".1f")
show("Formula rms, fixed number, R=600 nm", rms(var_fixed), "meV", ".1f")
show("One donor per cell, rms, half-side 500 nm", rms(ordered_500), "meV", ".3f")
show("One donor per cell, rms, half-side 1000 nm", rms(ordered_1000), "meV", ".3f")
show("No gate, standard deviation of difference over 100 nm", rms(var_difference(100.0)), "meV", ".1f")
show("Fermi energy at T=0", 1e3 * n_channel / D0, "meV", ".1f")
for T in (4.2, 300.0):
    show(f"Thermal energy kT at {T} K", 1e3 * kB * T, "meV")
    show(f"Screened rms, gate, {T} K",
         rms(var_fourier(lambda q: v_screened(q, T)**2)), "meV")
    show(f"Screened rms, no gate, {T} K",
         rms(var_fourier(lambda q: v_free_screened(q, T)**2)), "meV")
show("Barrier dielectric constant (rough)", eps_barrier, "", ".1f")
show("Unscreened rms, gate, dielectric step",
     rms(var_fourier(lambda q: v_step(q)**2)), "meV")
show("Mean electron distance from interface (rough)", mean_width, "nm", ".0f")
show("Unscreened rms, gate, finite channel width",
     rms(var_fourier(lambda q: (v_gate(q) * width_factor(q))**2)), "meV")
show("Donor freezing temperature (rough)", T_freeze, "K", ".0f")
show("Unscreened rms, gate, correlated donors, few sites ionised (estimate)",
     rms(var_fourier(lambda q: v_gate(q)**2 * structure_factor(q))), "meV")
show("Mean field between gate and donors, populated channel",
     e2 * (N - n_channel) / eps_r * 10, "MV/cm", ".3f")
show("Breakdown field (rough)", breakdown, "MV/cm", ".1f")
print("OK")
```

It prints:

```
Donor density N: 1.00e+12 cm^-2
Channel density n: 3.00e+11 cm^-2
Channel depth h: 90 nm
Donor depth z0: 60 nm
Donor-channel distance d: 30 nm
Dielectric constant: 12.9
Effective mass: 0.067 m_e
C = e^2/(4 pi eps): 0.1116 eV nm
A: 782.9 meV^2
sqrt(A): 27.98 meV
Variance added per doubling of R: 542.7 meV^2
No gate, rms, disc radius 1 um: 52.4 meV
No gate, rms, disc radius 1 mm: 90.3 meV
No gate, rms, disc radius 1 m: 116.5 meV
Gate: logarithm: 0.5878
Gate: variance: 460.2 meV^2
Gate: rms: 21.45 meV
Gate: magnitude of mean energy: 0.842 eV
Ungated disc radius with same variance: 44.9 nm
Gate: variance share from donors within r<h: 84.3 %
Gate at 900 nm, same d, rms: 46.19 meV
Gate at 9000 nm, same d, rms: 62.64 meV
Gate at 90000 nm, same d, rms: 75.67 meV
Monte Carlo rms, no gate, R=150 nm: 36.5 meV
Formula rms, no gate, R=150 nm: 35.7 meV
Monte Carlo rms, no gate, R=600 nm: 49.3 meV
Formula rms, no gate, R=600 nm: 48.4 meV
Monte Carlo rms, gate, R=600 nm: 21.8 meV
Monte Carlo rms, fixed number, R=600 nm: 30.6 meV
Formula rms, fixed number, R=600 nm: 30.5 meV
One donor per cell, rms, half-side 500 nm: 1.338 meV
One donor per cell, rms, half-side 1000 nm: 1.341 meV
No gate, standard deviation of difference over 100 nm: 24.6 meV
Fermi energy at T=0: 10.7 meV
Thermal energy kT at 4.2 K: 0.36 meV
Screened rms, gate, 4.2 K: 1.91 meV
Screened rms, no gate, 4.2 K: 2.06 meV
Thermal energy kT at 300.0 K: 25.85 meV
Screened rms, gate, 300.0 K: 4.52 meV
Screened rms, no gate, 300.0 K: 4.99 meV
Barrier dielectric constant (rough): 12.0
Unscreened rms, gate, dielectric step: 22.41 meV
Mean electron distance from interface (rough): 10 nm
Unscreened rms, gate, finite channel width: 21.58 meV
Donor freezing temperature (rough): 100 K
Unscreened rms, gate, correlated donors, few sites ionised (estimate): 3.22 meV
Mean field between gate and donors, populated channel: 0.098 MV/cm
Breakdown field (rough): 0.4 MV/cm
OK
```
